# Landau-Zener passage: from golden-rule capture to adiabatic transfer between traps

## The physical situation

An electron sits in a trap in an insulating film, and a deeper trap lies nearby. The atoms around the traps vibrate, and their motion shifts the two electronic energies. Now and then the energies become equal. The electron may then move to the deeper trap, after which the lattice relaxes and the energy is lost as heat. Such a step can feed nonradiative recombination.

Two pictures compete. In the golden rule the electron rarely moves at a crossing, and the rate grows as the square of the electronic coupling. In adiabatic transfer the electron follows the lower electronic state, and the rate is set by how often the atoms reach the crossing. A passage at constant velocity contains both cases.

## Two states swept through a crossing

Let states 1 and 2 be diabatic: each keeps its electronic character, one electron site each, as the atoms move. Their coupling $V$ is taken as real and constant; a constant phase of $V$ can be absorbed into one of the states. Near the crossing the atoms move with constant speed $v$ along a coordinate $Q$. With $E_1-E_2=\alpha t$,

$$\alpha=\Delta F\,v,\qquad \Delta F=\left|\frac{dE_1}{dQ}-\frac{dE_2}{dQ}\right| .$$

The mean energy multiplies both amplitudes by the same phase and is dropped:

$$i\hbar\dot c_1=\tfrac12\alpha t\,c_1+Vc_2,\qquad i\hbar\dot c_2=Vc_1-\tfrac12\alpha t\,c_2 .$$

The adiabatic energies are the eigenvalues $\pm\frac12\sqrt{\alpha^2t^2+4V^2}$. They never meet, and their smallest separation is $2V$ for $V>0$. The lower one has the character of state 1 long before the crossing and of state 2 long after it. Staying on one adiabatic state therefore means changing diabatic state.

Define $\tau=t\sqrt{\alpha/\hbar}$ and $g=V^2/(\hbar\alpha)$. Dividing the equations by $\sqrt{\hbar\alpha}$ gives

$$ic_1'=\tfrac{\tau}{2}c_1+\sqrt g\,c_2,\qquad ic_2'=\sqrt g\,c_1-\tfrac{\tau}{2}c_2 ,$$

where a prime means $d/d\tau$. Now write $c_1=Ae^{-i\tau^2/4}$ and $c_2=Be^{i\tau^2/4}$. Differentiating the phases cancels the diagonal terms:

$$iA'=\sqrt g\,B\,e^{i\tau^2/2},\qquad iB'=\sqrt g\,A\,e^{-i\tau^2/2}. \tag{1}$$

Differentiate $A'=-i\sqrt g\,Be^{i\tau^2/2}$. The derivative of the exponential gives $i\tau A'$, and $B'=-i\sqrt g\,Ae^{-i\tau^2/2}$ gives $(-i)^2gA=-gA$. Hence

$$A''-i\tau A'+gA=0. \tag{2}$$

## Solution by a contour integral

The coefficients in (2) are at most linear in $\tau$, so try $A=\int_C f(k)e^{ik\tau}dk$. The second derivative gives $-k^2f$, and $-i\tau A'$ gives $\tau kf$. Since $\tau e^{ik\tau}=-i\,d(e^{ik\tau})/dk$, integration by parts turns the latter into $i(kf)'$, if the end terms vanish. Equation (2) is then satisfied when

$$i(kf)'+(g-k^2)f=0 .$$

For $h=kf$ this reads $h'/h=ig/k-ik$, so $h=Nk^{ig}e^{-ik^2/2}$ with a constant $N$, and

$$A=N\int_C k^{ig-1}e^{ik\tau-ik^2/2}\,dk. \tag{3}$$

Let $C$ run from infinity in the direction $e^{3i\pi/4}$ to infinity in the direction $e^{-i\pi/4}$. In both directions $k^2=-ir^2$, where $r=|k|$, so the integrand falls as $e^{-r^2/2}$ apart from slower factors, and the end terms vanish. The point $k=0$ is a branch point. The contour passes below it, and the cut runs up the positive imaginary axis. Positive $k$ has argument $0$; negative $k$, reached from below, has argument $-\pi$.

Equation (1) gives $B=iA'e^{-i\tau^2/2}/\sqrt g$. Differentiating (3) supplies a factor $ik$, and completing the square gives

$$B=-\frac{N}{\sqrt g}\int_C k^{ig}e^{-i(k-\tau)^2/2}\,dk. \tag{4}$$

## Long before the crossing

For large negative $\tau$, choose the line $k=\tau+e^{-i\pi/4}u$ with real $u$. It meets the imaginary axis at $-i|\tau|$, below the origin, so it is an allowed deformation of $C$. On it the exponential in (4) is $e^{-u^2/2}$.

The line stays at least $|\tau|/\sqrt2$ away from the origin. The modulus $|k^{ig}|=e^{-g\arg k}$ is at most $e^{5\pi g/4}$ there. Equation (3) therefore gives

$$|A|\le |N|\sqrt{2\pi}\,e^{5\pi g/4}\,\frac{\sqrt2}{|\tau|}\longrightarrow0 .$$

The system starts wholly in state 2. In (4), only $u$ of order one matters, and there $|k^{ig}|$ tends to $e^{\pi g}$ because $\arg k\to-\pi$. The phase factor $|\tau|^{ig}$ has modulus one. With $\int e^{-u^2/2}du=\sqrt{2\pi}$,

$$|B(-\infty)|=|N|\sqrt{\frac{2\pi}{g}}\,e^{\pi g}.$$

## Long after the crossing

For large positive $\tau$ the same line meets the imaginary axis at $+i\tau$, on the cut. The deformed contour must go down one side of the cut, round the origin and up the other side before following the line.

On the sides of the cut, $k=iy$ with $0<y<\tau$, and

$$-\frac i2(iy-\tau)^2=-\frac{i\tau^2}{2}+\frac{iy^2}{2}-y\tau .$$

The exponential has modulus $e^{-y\tau}$, while $k^{ig}$ is bounded. The detour adds at most a constant divided by $\tau$ to the integral in (4), and this vanishes. On the line, the important region now has $\arg k\to0$, so $|k^{ig}|\to1$ and $|B(+\infty)|=|N|\sqrt{2\pi/g}$. Therefore

$$\frac{|B(+\infty)|^2}{|B(-\infty)|^2}=e^{-2\pi g}.$$

The total probability is conserved, so the rest has gone to state 1. The evolution matrix is a unitary $2\times2$ matrix, whose diagonal elements have equal moduli, so a start in state 1 gives the same survival. The probability of changing diabatic state is

$$\boxed{P=1-\exp\left(-\frac{2\pi V^2}{\hbar\,\Delta F\,v}\right)} \tag{5}$$

This is the Landau-Zener probability. It holds for two states, constant coupling, and a linear sweep that extends far to both sides of the crossing.

## Weak and strong passages

To first order in $V$, the amplitude to change state has modulus $(V/\hbar)\left|\int e^{i\alpha t^2/2\hbar}dt\right|$. The squared modulus of the Fresnel integral is $2\pi\hbar/\alpha$, so

$$P_{\rm first}=\frac{V^2}{\hbar^2}\,\frac{2\pi\hbar}{\alpha}=\frac{2\pi V^2}{\hbar\alpha}=2\pi g .$$

The golden rule gives the same value: integrating $(2\pi V^2/\hbar)\,\delta(\alpha t)$ over time gives $2\pi V^2/(\hbar\alpha)$. Expanding (5) confirms it, with an error no larger than $(2\pi g)^2/2$. For $2\pi g\gg1$, on the other hand, $P$ approaches one and the passage is adiabatic. At fixed $V$ and $\Delta F$, slower motion favours adiabatic following.

Direct integration of the swept Schrödinger equation tests (5). For $\alpha=8.636$ meV/fs and $V=20$ meV, it gives $P=0.357$, as does (5); first order gives $0.442$. At $V=60$ meV the integration gives $0.981$, while first order gives $3.98$, which cannot be a probability.

## Vibrating atoms and repeated passages

To obtain a rate, let both diabatic energies be parabolas with the same frequency $\Omega$:

$$E_1=\Delta E+\tfrac12\Omega^2Q^2,\qquad E_2=\tfrac12\Omega^2(Q-\Delta Q)^2 .$$

Here $Q$ is mass-weighted, so the kinetic energy is $v^2/2$. The energy released between the minima is $\Delta E$, and $\lambda=\frac12\Omega^2\Delta Q^2$ is the relaxation energy. Subtracting,

$$E_1-E_2=\Delta E-\lambda+\Omega^2\Delta Q\,Q .$$

Thus $\Delta F=\Omega^2\Delta Q$, and the crossing is at $Q_c=(\lambda-\Delta E)/(\Omega^2\Delta Q)$. Measured from the minimum of state 1, its height is

$$E_b=\tfrac12\Omega^2Q_c^2=\frac{(\lambda-\Delta E)^2}{2\Omega^2\Delta Q^2}=\frac{(\lambda-\Delta E)^2}{4\lambda}. \tag{6}$$

Suppose first that $|\Delta E|<\lambda$. The crossing then lies between the minima. To the right, $E_1$ rises and $E_2$ falls. A system that moves right and changes to state 2 runs down into the product well. One that stays on state 1 climbs, turns and comes back to the crossing.

Assume that energy is conserved during this excursion, so each passage has the same speed and the same $P$, and that the phases between passages average out, so probabilities can be combined. Assume also that a system entering either well loses enough energy there not to come straight back to the crossing. Let $Y$ be the chance of finally reaching the product for a system arriving on state 1 while moving left. It must change to state 2, with probability $P$; otherwise it returns to the reactant well. After the change it climbs $E_2$, turns, and arrives moving right. It then stays on state 2 with probability $1-P$ and is captured, or changes to state 1 and returns to the situation described by $Y$. Hence

$$Y=P[(1-P)+PY]\quad\Rightarrow\quad Y=\frac{P(1-P)}{1-P^2}=\frac{P}{1+P}.$$

The first arrival, moving right on state 1, succeeds at once with probability $P$ or leads to $Y$ with probability $1-P$:

$$W=P+(1-P)\frac{P}{1+P}=\frac{2P}{1+P}. \tag{7}$$

If $|\Delta E|>\lambda$, the crossing lies outside the two minima and both energies rise beyond it. The system passes once on the way out and once on the way back. Ending on state 2 requires one change in two passages, so $W=2P(1-P)$. For small $P$ this equals $2P$, as does (7), but for $P\to1$ it vanishes: adiabatic following brings the electron back to state 1. Complete adiabatic capture in this model therefore needs $|\Delta E|<\lambda$, which is assumed below.

## Thermal rate and the separating coupling

Let the reactant well be in classical thermal equilibrium. Its normalized density is

$$\rho(Q,v)=\frac{\Omega}{2\pi kT}\exp\left[-\frac{v^2+\Omega^2Q^2}{2kT}\right].$$

The flux arriving at the crossing with speed $v$ is $v\rho(Q_c,v)\,dv$. Put $v=y\sqrt{kT}$, so that $v\,dv=kT\,y\,dy$. The rate is

$$k=\frac{\Omega}{2\pi}e^{-E_b/kT}\langle W\rangle,\qquad \langle W\rangle=\int_0^\infty y\,e^{-y^2/2}\,W(y)\,dy. \tag{8}$$

In the strong-passage limit $W=1$, the integral is one, and

$$k_{\rm ad}=\frac{\Omega}{2\pi}e^{-E_b/kT}. \tag{9}$$

This keeps the diabatic barrier; its lowering by $V$ is estimated below.

In the weak limit $W\simeq2P\simeq4\pi g$. Since $\Delta Q=\sqrt{2\lambda}/\Omega$, we have $\hbar\alpha=\hbar\Omega\sqrt{2\lambda kT}\,y$. The $y$ in the flux cancels the $1/y$ in $g$, leaving $\int_0^\infty e^{-y^2/2}dy=\sqrt{\pi/2}$:

$$\langle W\rangle\simeq\frac{4\pi V^2}{\hbar\Omega\sqrt{2\lambda kT}}\sqrt{\frac{\pi}{2}}=\frac{2\pi^{3/2}V^2}{\hbar\Omega\sqrt{\lambda kT}}. \tag{10}$$

Multiplication by $(\Omega/2\pi)e^{-E_b/kT}$ gives

$$k_{\rm GR}=\frac{2\pi V^2}{\hbar}\frac{1}{\sqrt{4\pi\lambda kT}}\exp\left[-\frac{(\lambda-\Delta E)^2}{4\lambda kT}\right]. \tag{11}$$

This is the classical golden-rule rate. The factor two in $W\simeq2P$ counts the outward and return passages. Very slow systems, for which $P$ is not small, occupy a range of $y$ that shrinks as $V^2$, so they do not alter the leading term.

The two limiting rates are equal when (10) equals one:

$$\boxed{V_c^2=\frac{\hbar\Omega\sqrt{\lambda kT}}{2\pi^{3/2}}} \tag{12}$$

The released energy does not appear, because both limits contain the same barrier factor. From $W\le2P\le4\pi g$ and $W\le1$, the rate (8) lies below both limits. Equation (12) marks the middle of a gradual change.

## Two traps in hafnium oxide

Consider transfer between two localized traps in an HfO$_2$ gate stack. Rough parameters are $\hbar\Omega=25$ meV, $\lambda=1$ eV, $\Delta E=0.5$ eV and $T=300$ K, where $kT=25.85$ meV. Equation (6) gives $E_b=(0.5)^2/4$ eV $=62.5$ meV. From (12),

$$V_c=\left[\frac{0.025\sqrt{1\times0.02585}}{2\pi^{3/2}}\right]^{1/2}\text{eV}=19\text{ meV}=3.0\times10^{-21}\text{ J}.$$

At this coupling the thermal average is $\langle W\rangle=0.48$. The rate (8) is 90 percent of the golden-rule value at $V=4.7$ meV, and 90 percent of the adiabatic value at $V=45$ meV. These two couplings belong to (8) with its fixed barrier. The full quantum motion on the two coupled parabolas departs from the $V^2$ law by only about 2 percent at 5 meV and 6 percent at 10 meV.

To convert coupling into distance, use the electron's tail under a constant barrier. At the crossing both electronic levels have the same depth $\phi$ below the conduction band. The tail obeys $\psi''=\kappa^2\psi$ with $\kappa=\sqrt{2m\phi}/\hbar$, so the leading exponential dependence is modelled as $V=V_0e^{-\kappa d}$. The weaker dependence of $V_0$ on distance, such as the factor $1/d$ in the tail of a compact trap, is ignored, and $V_0$ is chosen rather than derived. For point-like traps this shifts the distances below by a few tenths of a nanometre; more extended, hydrogen-like tails with the same $\kappa$ would move them out by about a nanometre. Take $\phi=1.75$ eV and $m=0.2\,m_e$ as rough values, and choose $V_0=0.5$ eV. Then $\kappa=3.03$ nm$^{-1}$, and

$$d_c=\frac{\ln(500/19.0)}{3.03\text{ nm}^{-1}}=1.08\text{ nm}.$$

With all other parameters fixed, the rates are:

| $d$ (nm) | $V$ (meV) | $k$ (s$^{-1}$) | $k_{\rm GR}$ (s$^{-1}$) |
|---|---|---|---|
| 0.8 | 44 | $4.8\times10^{11}$ | $2.9\times10^{12}$ |
| 1.0 | 24 | $3.3\times10^{11}$ | $8.7\times10^{11}$ |
| 1.5 | 5.3 | $3.7\times10^{10}$ | $4.2\times10^{10}$ |
| 2.0 | 1.2 | $2.0\times10^9$ | $2.0\times10^9$ |
| 3.0 | 0.056 | $4.7\times10^6$ | $4.7\times10^6$ |

The adiabatic limit (9) is $5.4\times10^{11}$ s$^{-1}$. At 3 nm the electron usually fails to move at a crossing, and the rate measures the coupling. At 0.8 nm the golden rule is six times the flux rate, which now mainly measures how often the atoms reach the crossing. This gap belongs to the model with a fixed barrier; the barrier lowering estimated below removes much of it. Within this model the flux rate lies within 10 percent of the golden-rule value beyond 1.54 nm. Because (8) overstates the departure at small $V$, the $V^2$ law in fact holds this well down to about 1.3 nm for these parameters.

## Where the estimate is weak

**Constant velocity.** For weak coupling, the phase $\alpha t^2/2\hbar$ becomes appreciable after about $\sqrt{\hbar/\alpha}$. At the thermal speed $v=\sqrt{kT}$ this is 8.7 fs. On state 1 the velocity vanishes when $\tan\Omega t=v/(\Omega Q_c)$, which is 11 fs after the crossing. These times are similar, so the long, isolated passage assumed in (5) is only marginally present. The excursion beyond the crossing is also too short for a large phase to build up at thermal speed, so the phases between passages do not average out as assumed in (7). The interpolation (8) is only a rough estimate here, particularly near and above $V_c$.

**Quantum nuclear motion.** At golden-rule order, the classical vibration can be replaced by a thermal sum over squared overlaps of the displaced oscillator states, with the energy delta function spread over one phonon energy. At 300 K this raises the rate by 11 percent relative to (11). The same sum agrees with the weak flux rate to 0.1 percent when $kT=6\hbar\Omega$. This supports the weak limit but does not test the rate at intermediate coupling.

**Barrier lowering.** The coupling pushes the lower adiabatic energy down near the crossing. At $V_c$ its barrier is 47 meV instead of 62.5 meV, which changes the Boltzmann factor by 1.8. At 0.8 nm the factor is 3.7, and the remaining barrier is close to $kT$. A thermally activated rate between well-separated wells is then doubtful, and the first row of the table gives only a scale. Multiplying the flux rate by these factors brings it to 0.88 of the golden-rule value at $V_c$ and to 0.61 at 0.8 nm. The product is a rough correction, not a derived rate: at 1.5 nm it gives 1.05 times the golden-rule value. It does show that the rate keeps rising with $V$ past (9) instead of levelling off there, and that the 1.0 nm row of the table is low by about a factor of two. For these parameters $V_c$ therefore marks where a single passage stops being weak, not where the golden-rule rate (11) fails badly.

**Return transfer.** By detailed balance, the backward rate constant, per electron in the deeper trap, is $e^{-\Delta E/kT}=4\times10^{-9}$ times the forward one, so return is negligible for these values.

## Reading the result for real films

The parameters are plausible rough values for traps in HfO$_2$, not a fit to an identified defect. A spacing near 1 nm is close: one trap per cubic nanometre would be $10^{21}$ cm$^{-3}$, far above the average trap density expected in a working gate oxide. The adiabatic case would thus concern close pairs or clusters. Some pairs arise by chance: at $10^{19}$ cm$^{-3}$, about 5 percent of randomly placed traps have a neighbour within $d_c$. The value of $d_c$ is sensitive to the tunnelling mass: with $V_0$ and $\phi$ fixed, it is 1.5 nm for $0.1\,m_e$ and 0.88 nm for $0.3\,m_e$. Doubling $V_0$ adds $\ln2/\kappa=0.23$ nm. By contrast, heating to 400 K moves $V_c$ only to 20 meV.

Real films also break the assumption of one fixed $\Delta E$. A field of 1 MV/cm along the line joining traps 1.08 nm apart changes $\Delta E$ by 108 meV. At fixed $V$, the golden-rule rate is multiplied by 2.5 or by 0.31, depending on the field's sign. Disorder that shifts $\Delta E$ equally has the same effect. Gate fields of a few MV/cm can break the assumption $|\Delta E|<\lambda$: with these parameters $\Delta E$ reaches $\lambda$ at 2.5 MV/cm across 2 nm and at 1.7 MV/cm across 3 nm, and beyond that the golden-rule rate falls again as the field grows. Friction, several vibrational modes and variation of $V$ with $Q$ are not included. The strong-coupling limit (9) also needs the vibration to exchange energy with the lattice within about one period, 165 fs. If this takes a picosecond, the reactant well is refilled too slowly with systems energetic enough to reach the crossing, and the rate falls well below (9).

Finally, the two-state result does not directly give capture of a free carrier. A band state is spread over the crystal, so its squared coupling to one trap falls as the inverse volume. The transition probability for one such state vanishes in a large crystal, while the number of states grows. A capture coefficient requires the sum over the band; the coupling to a single band state cannot be compared with $V_c$.

## Values computed for the example and the checks

```
phonon energy 25.0 meV; relaxation energy 1.00 eV
energy released 0.50 eV; temperature 300 K
thermal energy 25.85 meV; Huang-Rhys factor 40.0
distance between minima 3.657 amu^0.5 A
crossing position / distance between minima 0.250
diabatic barrier 62.50 meV
gap sweep rate at thermal speed 8.636 meV/fs
V (meV), P from sweep, P from formula, first order 2 pi g:
  3  0.00990  0.00990  0.00995
  10  0.10464  0.10464  0.11053
  20  0.35733  0.35733  0.44212
  40  0.82942  0.82941  1.76847
  60  0.98129  0.98130  3.97906
largest sweep difference 1.2e-05
largest contour-solution difference 2.0e-08
double passage: coherent average 0.4988
double passage: 2P(1-P) average 0.4991
quantum/flux rate at kT = 6 phonons, weak V 1.0009
separating coupling Vc 19.00 meV = 3.044e-21 J
thermal transmission at Vc 0.482
V where rate is 0.9 of golden rule 4.68 meV
V where rate is 0.9 of adiabatic 44.52 meV
V0 0.50 eV; trap depth 1.75 eV; mass 0.20 m_e
coupling decay constant 3.031 1/nm
separating distance 1.079 nm
golden rule within 10 percent beyond 1.541 nm
adiabatic rate, diabatic barrier 5.388e+11 1/s
d (nm), V (meV), flux rate (1/s), golden rule (1/s), lowering factor:
  0.8  44.2512  4.839e+11  2.923e+12  3.670
  1.0  24.1359  3.310e+11  8.696e+11  2.128
  1.5  5.3029  3.697e+10  4.198e+10  1.191
  2.0  1.1651  2.004e+09  2.026e+09  1.040
  3.0  0.0562  4.722e+06  4.722e+06  1.002
barrier-lowering factor at Vc 1.829
adiabatic barrier at Vc 46.90 meV
quantum/classical golden-rule ratio at 300 K 1.113
weak-coupling transition time 8.73 fs
time from crossing to turning point 11.24 fs
1 MV/cm over separating distance: energy 107.9 meV
golden-rate factors for the two field signs 2.537, 0.315
back/forward rate ratio 3.98e-09
separating coupling at 400 K 20.42 meV
separating distance for mass 0.1 m_e 1.526 nm
separating distance for mass 0.3 m_e 0.881 nm
```
